## Problem

A neutral system with fixed nuclei is coupled to one cavity mode of frequency $\omega>0$. The wavelength is long compared with the system, so the dipole approximation holds. In the length gauge and in atomic units ($\hbar=m=e=1$) the Pauli-Fierz Hamiltonian is

$$H=H_{\rm el}+\omega a^\dagger a-\sqrt{\frac{\omega}{2}}\,D\,(a+a^\dagger)+\frac12D^2,\qquad D=\boldsymbol\lambda\cdot\mathbf d .$$

Here $\mathbf d$ is the dipole operator. The vector $\boldsymbol\lambda$ points along the polarization of the mode and has length $\lambda=\sqrt{4\pi/V}$, where $V$ is the mode volume. The constant $\omega/2$ is left out, since it is present without coupling. The electronic ground state $|0\rangle$ is nondegenerate. Write $\omega_n=E_n-E_0$ and $D_{n0}=\langle n|D|0\rangle$, and let sums over $n$ include the continuum.

1. Show that the ground-state shift to order $\lambda^2$ is
$$\Delta E=\frac12\sum_n|D_{n0}|^2\,\frac{\omega_n}{\omega+\omega_n}.$$
2. Rewrite it as an integral over the polarizability at imaginary frequency,
$$\alpha_{\lambda\lambda}(i\xi)=\sum_n\frac{2\omega_n|D_{n0}|^2}{\omega_n^2+\xi^2},$$
which is the usual $\sum_n 2\omega_n|D_{n0}|^2/(\omega_n^2-\nu^2)$ taken at $\nu=i\xi$. It contains the factor $\lambda^2$.
3. Evaluate the shift for a nonrelativistic hydrogen atom with $\omega=3/8$ hartree, the 1s–2p gap, and $\lambda=0.05$.

## A first estimate by scaling

For hydrogen $D=-\lambda z$, with $z$ along the polarization. Two simple limits fix the size of the shift.

For a slow mode, the bilinear coupling is proportional to $\sqrt\omega$ and fades away. What remains is the self-energy $D^2/2$. In the 1s state $\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=3$, so $\langle z^2\rangle=1$ and the shift is about $\lambda^2/2$.

For a fast mode, the electron responds as if it were free. The coupling term describes a field of operator strength $F=\sqrt{\omega/2}\,\lambda(a+a^\dagger)$, with vacuum average $\langle F^2\rangle=\lambda^2\omega/2$. A free electron driven at frequency $\omega$ acquires a momentum of size $F/\omega$, hence a kinetic energy

$$\frac{\langle F^2\rangle}{2\omega^2}=\frac{\lambda^2}{4\omega}.$$

The two values cross at $\omega=1/2$ hartree. A smooth curve that follows the smaller one on each side is obtained by adding their reciprocals:

$$\frac{\Delta E_{\rm est}}{\lambda^2}=\frac{1}{2+4\omega}.$$

At $\omega=3/8$ this gives $1/3.5=0.286$, so for $\lambda^2=0.0025$ the shift should be near $7\times10^{-4}$ hartree. The joining rule is a guess at this point.

## Exact order-$\lambda^2$ solution

### The sum over states

The unperturbed ground state is $|0\rangle$ with no photon. The two coupling terms differ in order: the bilinear term is of order $\lambda$, while $D^2/2$ is already of order $\lambda^2$. The latter therefore enters at first order of perturbation theory. Inserting the complete set of electronic states gives

$$\Delta E_{\rm self}=\frac12\langle0|D^2|0\rangle=\frac12\sum_n|D_{n0}|^2 .$$

The state $n=0$ belongs to this sum.

The bilinear term changes the photon number by one, so its first-order average is zero. At second order it leads to states $|n\rangle$ with one photon. Since $\langle1|a+a^\dagger|0\rangle=1$, the squared matrix element is $(\omega/2)|D_{n0}|^2$, and the intermediate state lies $\omega_n+\omega$ above the ground state. Thus

$$\Delta E_{\rm bil}=-\frac{\omega}{2}\sum_n\frac{|D_{n0}|^2}{\omega+\omega_n}.$$

Again $n=0$ is included, because $|0\rangle$ with one photon is not the unperturbed ground state. The sum of both parts is

$$\Delta E=\frac12\sum_n|D_{n0}|^2\left[1-\frac{\omega}{\omega+\omega_n}\right]
=\frac12\sum_n|D_{n0}|^2\frac{\omega_n}{\omega+\omega_n},$$

which answers the first question.

Three properties can be read off. The term $n=0$ vanishes because $\omega_0=0$: a permanent dipole raises the energy by $D_{00}^2/2$ through the self-energy and lowers it by the same amount by displacing the mode. Next, no term is negative, so at this order the cavity cannot lower the ground state. Finally, the denominators are sums of positive frequencies, so nothing special happens when $\omega$ equals a transition frequency. The formula was also tested on a four-level model with a permanent dipole, by diagonalizing the coupled Hamiltonian.

### The integral over imaginary frequency

For positive $a\neq b$,

$$\frac{\xi^2}{(a^2+\xi^2)(b^2+\xi^2)}=\frac{1}{a^2-b^2}\left[\frac{a^2}{a^2+\xi^2}-\frac{b^2}{b^2+\xi^2}\right],$$

because $a^2(b^2+\xi^2)-b^2(a^2+\xi^2)=(a^2-b^2)\xi^2$. With $\int_0^\infty a^2d\xi/(a^2+\xi^2)=\pi a/2$ this integrates to

$$\int_0^\infty\frac{\xi^2\,d\xi}{(a^2+\xi^2)(b^2+\xi^2)}=\frac{\pi}{2}\,\frac{a-b}{a^2-b^2}=\frac{\pi}{2(a+b)}.$$

The case $a=b$ follows by continuity. Set $a=\omega_n$, $b=\omega$ and multiply by $2\omega_n/\pi$:

$$\frac{\omega_n}{\omega+\omega_n}=\frac2\pi\int_0^\infty\frac{\omega_n\,\xi^2\,d\xi}{(\omega_n^2+\xi^2)(\omega^2+\xi^2)} .$$

Insert this in the sum. All terms are nonnegative, so sum and integral may be exchanged. The prefactor is $\frac12\cdot\frac2\pi=\frac1\pi$, and $\sum_n\omega_n|D_{n0}|^2/(\omega_n^2+\xi^2)$ is $\alpha_{\lambda\lambda}(i\xi)/2$. Therefore

$$\Delta E=\frac{1}{2\pi}\int_0^\infty d\xi\,\alpha_{\lambda\lambda}(i\xi)\,\frac{\xi^2}{\xi^2+\omega^2}.$$

The excited states no longer appear one by one; a response calculation at imaginary frequencies is enough. The last factor suppresses the part of the response with $\xi\ll\omega$.

### Hydrogen: one radial equation instead of a sum

Since $\sum_n|z_{n0}|^2=\langle z^2\rangle=1$,

$$\frac{\Delta E}{\lambda^2}=\frac12\left[1-\omega T(\omega)\right],\qquad
T(\omega)=\sum_n\frac{|z_{n0}|^2}{\omega+\omega_n}=\langle z\psi_0|(H_{\rm el}-E_0+\omega)^{-1}|z\psi_0\rangle .$$

With $\psi_0=e^{-r}/\sqrt\pi$ and $Y_{10}=\sqrt{3/4\pi}\cos\theta$, we have $z\psi_0=(f/r)Y_{10}$, where $f=(2/\sqrt3)\,r^2e^{-r}$. So $T=\int_0^\infty f g\,dr$, where $g$ solves the p-wave equation

$$\left(-\frac12\frac{d^2}{dr^2}+\frac1{r^2}-\frac1r+\frac{\kappa^2}{2}\right)g=f,\qquad \kappa=\sqrt{1+2\omega}.$$

The constant $\kappa^2/2$ is $\omega-E_0$ with $E_0=-1/2$.

Expand $g$ in the complete set of Sturmian functions

$$u_k=N_k\,r^2e^{-\kappa r}L_k^{(3)}(2\kappa r),\qquad k=0,1,2,\dots$$

To see what the operator does to them, write $u=r^2e^{-\kappa r}w$. Differentiating twice,

$$u''=e^{-\kappa r}\left[r^2w''+(4r-2\kappa r^2)w'+(2-4\kappa r+\kappa^2r^2)w\right].$$

In $-\frac12u''+u/r^2+\frac12\kappa^2u$ the constant and quadratic coefficients of $w$ cancel. With $x=2\kappa r$ and $w=L_k^{(3)}(x)$ the remainder is

$$-\frac x2e^{-\kappa r}\left[xL''+(4-x)L'-2L\right]=\frac x2e^{-\kappa r}(k+2)L=(k+2)\kappa\,\frac ur,$$

where Laguerre's equation $xL''+(4-x)L'=-kL$ was used. Adding the Coulomb term $-u/r$ shows that the full operator turns $u_k$ into $[(k+2)\kappa-1]\,u_k/r$.

The Laguerre polynomials $L_k^{(3)}$ are orthogonal with weight $x^3e^{-x}$ and norm $(k+3)!/k!$. Hence $\int_0^\infty u_ju_k\,dr/r=\delta_{jk}$ if

$$N_k^2=(2\kappa)^4\frac{k!}{(k+3)!}=\frac{(2\kappa)^4}{(k+1)(k+2)(k+3)} .$$

Put $g=\sum_kc_ku_k$ in the radial equation, multiply by $u_j$ and integrate. This gives $c_j[(j+2)\kappa-1]=\int_0^\infty u_jf\,dr$, and therefore

$$T=\sum_{k=0}^\infty\frac43\,\frac{N_k^2I_k^2}{(k+2)\kappa-1},\qquad I_k=\int_0^\infty r^4e^{-(1+\kappa)r}L_k^{(3)}(2\kappa r)\,dr .$$

The integrals follow from the generating function $\sum_kt^kL_k^{(3)}(x)=(1-t)^{-4}e^{-xt/(1-t)}$. The total exponent is then

$$1+\kappa+\frac{2\kappa t}{1-t}=\frac{(1+\kappa)(1+qt)}{1-t},\qquad q=\frac{\kappa-1}{\kappa+1}.$$

With $\int_0^\infty r^4e^{-br}dr=24/b^5$,

$$\sum_kt^kI_k=\frac{24\,(1-t)}{(1+\kappa)^5(1+qt)^5}.$$

Expanding $(1+qt)^{-5}=\sum_k\binom{k+4}{4}(-q)^kt^k$ and collecting the power $t^k$ gives

$$I_k=\frac{24(-1)^k}{(1+\kappa)^5}\left[\binom{k+4}{4}q^k+\binom{k+3}{4}q^{k-1}\right],$$

where the second term is absent for $k=0$. Apart from powers of $k$, the terms of $T$ fall as $q^{2k}$.

The polarizability follows from the same series. For unit polarization vector, without the factor $\lambda^2$,

$$\alpha(i\xi)=\sum_n|z_{n0}|^2\left[\frac1{\omega_n+i\xi}+\frac1{\omega_n-i\xi}\right]=2\,{\rm Re}\,T(i\xi).$$

Here $\kappa=\sqrt{1+2i\xi}$ is the root with positive real part, so $|q|<1$. The factors $N_k^2$ and $I_k^2$ remain plain squares, not squared moduli, because $T$ is continued analytically in $\omega$.

At $\xi=0$ we have $\kappa=1$ and $q=0$, and two terms survive. They have $N_0^2=8/3$, $N_1^2=2/3$ and $I_0^2=I_1^2=9/16$, so $T(0)=2+\frac14$ and $\alpha(0)=9/2$. A diagonalization in a weak static field gives 4.500.

### Numbers at $\omega=3/8$ hartree

Now $\kappa=\sqrt{1.75}=1.322876$, $q=0.138998$ and $(2\kappa)^4=49$. The first term is

$$\frac43\cdot\frac{49}{6}\left[\frac{24}{(2.322876)^5}\right]^2\frac{1}{1.645751}=0.83326 .$$

The next four are 0.33179, 0.03099, 0.00180 and 0.00008. The converged sum is $T=1.19793$, so

$$\frac{\Delta E}{\lambda^2}=\frac12\left(1-0.375\times1.19793\right)=0.5000-0.2246=0.2754 .$$

The self-energy contributes $+0.5000$ and the bilinear term $-0.2246$. Without the self-energy even the sign would be wrong.

The integral uses $\alpha(i\xi)$, which falls from 4.500 at $\xi=0$ to 2.520 at $\xi=0.375$ and 0.742 at $\xi=1$ hartree. Its numerical value is also 0.2754.

For $\lambda=0.05$, which means $V=4\pi/\lambda^2=5027$ bohr$^3$ or 0.745 nm$^3$,

$$\Delta E=0.27539\times0.0025=6.885\times10^{-4}\ \text{hartree}=18.73\ \text{meV}.$$

Direct diagonalization of the Pauli-Fierz Hamiltonian in a finite basis reproduces the coefficient 0.2754. At $\lambda=0.05$ itself it gives $6.874\times10^{-4}$ hartree, 0.15% below the order-$\lambda^2$ value. Higher powers of $\lambda$ are thus small here, but they must be checked again for stronger coupling.

Although the mode is tuned to the 1s–2p gap, this transition supplies only about half of the shift. With $|\langle2p|z|1s\rangle|^2=0.5549$ it contributes $\frac12\times0.5549\times\frac12=0.1387$, or 50.4% of the shift. The rest comes from higher bound p states and the continuum.

## Comparison of estimate and solution

The estimate $1/(2+4\omega)$ can be set beside the order-$\lambda^2$ result over a range of frequencies. The excess is relative to the solution.

| $\omega$ (hartree) | solution $\Delta E/\lambda^2$ | estimate | excess |
|---|---|---|---|
| 0.01 | 0.4890 | 0.4902 | 0.2% |
| 0.1 | 0.4091 | 0.4167 | 1.9% |
| 0.375 | 0.2754 | 0.2857 | 3.7% |
| 1 | 0.1602 | 0.1667 | 4.1% |
| 10 | 0.02352 | 0.02381 | 1.2% |

The estimate is close and always too high, for a reason that can be derived. From $[H_{\rm el},z]=-ip_z$ and $[z,p_z]=i$,

$$2\sum_n\omega_n|z_{n0}|^2=\langle[z,[H_{\rm el},z]]\rangle=1 .$$

The numbers $|z_{n0}|^2$ add up to 1 and so act as weights, and the weighted mean of the gaps is $\bar\omega=1/2$ hartree. Replacing every gap by this mean gives

$$\frac12\,\frac{\bar\omega}{\omega+\bar\omega}=\frac{1}{2+4\omega},$$

which is the estimate. The function $x/(\omega+x)$ has second derivative $-2\omega/(\omega+x)^3<0$. For such a concave function the average of the values lies below the value at the average (Jensen's inequality). The scaling formula is therefore an upper bound on the order-$\lambda^2$ coefficient of hydrogen at every $\omega>0$.

The error vanishes at both ends. For $\omega\to0$ each factor $\omega_n/(\omega+\omega_n)$ with $n\neq0$ tends to 1, and both expressions tend to $1/2$. For large $\omega$ the expansion $\omega_n/(\omega+\omega_n)=\omega_n/\omega-\omega_n^2/\omega^2+\dots$ needs one more sum,

$$\sum_n\omega_n^2|z_{n0}|^2=\|[H_{\rm el},z]\psi_0\|^2=\langle p_z^2\rangle=\frac13,$$

since the mean kinetic energy $\langle p^2\rangle/2$ of the 1s state is $1/2$. The solution then behaves as

$$\frac{\Delta E}{\lambda^2}\simeq\frac1{4\omega}-\frac1{6\omega^2},$$

while the estimate gives $1/(4\omega)-1/(8\omega^2)$. The leading term, the free-electron energy of the scaling argument, is common to both, and the relative excess falls as $1/(6\omega)$.

This high-frequency limit belongs to the dipole model. The approximation needs $\omega/c\ll1$ for an atom of size 1 bohr, with $c\approx137$ in atomic units. At $\omega=10$ hartree this ratio is about 0.07; at frequencies of order 100 hartree the model can no longer be trusted, even though its formula remains smooth.

## Computed values

The program is published apart. Its output:

```
cavity frequency omega = 0.375 hartree
omega converted = 10.204 eV
coupling lambda = 0.050 a.u.
mode volume 4 pi/lambda^2 = 5026.5 bohr^3
mode volume converted = 0.7449 nm^3
kappa = 1.322876 1/bohr
q = 0.138998 (no unit)
series term k=0 of T = 0.83326323 a.u.
series term k=1 of T = 0.33179186 a.u.
series term k=2 of T = 0.03099076 a.u.
series term k=3 of T = 0.00179898 a.u.
series term k=4 of T = 0.00008150 a.u.
T(omega) = 1.19792960 a.u.
<z^2> in 1s = 1.000000 bohr^2
self-energy part/lambda^2 = 0.500000 a.u.
bilinear part/lambda^2 = -0.224612 a.u.
shift/lambda^2, series = 0.275388 a.u.
shift/lambda^2, integral = 0.275388 a.u.
shift/lambda^2, diagonalization = 0.275388 a.u.
|<2p|z|1s>|^2 = 0.554929 bohr^2
2p part of shift/lambda^2 = 0.138732 a.u.
2p share of shift = 50.38 percent
order-lambda^2 shift = 6.884705e-04 hartree
shift converted = 18.734 meV
full shift, diagonalization = 6.874386e-04 hartree
full/second-order ratio = 0.99850
alpha(i xi) at xi=0.000 hartree: 4.500000 a.u.
alpha(i xi) at xi=0.375 hartree: 2.519901 a.u.
alpha(i xi) at xi=1.000 hartree: 0.742441 a.u.
alpha(i xi) at xi=5.000 hartree: 0.039017 a.u.
alpha(0) from weak field = 4.5001 a.u.
omega=0.01 hartree: shift/lambda^2 = 0.489012, 1/(4 omega) = 25.000000 a.u.
omega=0.10 hartree: shift/lambda^2 = 0.409066, 1/(4 omega) = 2.500000 a.u.
omega=1.00 hartree: shift/lambda^2 = 0.160176, 1/(4 omega) = 0.250000 a.u.
omega=10.00 hartree: shift/lambda^2 = 0.023516, 1/(4 omega) = 0.025000 a.u.
omega=100.00 hartree: shift/lambda^2 = 0.002484, 1/(4 omega) = 0.002500 a.u.
four-level model, diagonalization = 0.905663 a.u.
four-level model, formula = 0.905663 a.u.
four-level permanent dipole = 0.8482 a.u.
OK
```
